# Normal stresses in simple shear and the volume change of a self-stressed body

A sheared isotropic solid develops normal stresses of second order in the shear. When no external load holds the volume, the same terms change it, by an amount fixed by the stored elastic energy. This page derives both results and applies them to a screw dislocation.

## 1. Premises and conventions

- The solid is homogeneous, isotropic and hyperelastic. Its energy $W$ per unit reference volume is a smooth function of the deformation gradient $F$, and the reference state is free of stress.
- $\sigma$ is the Cauchy stress, positive in tension. The mean stress is $\sigma_m=\sigma_{ii}/3$, and under hydrostatic load $P=-\sigma_m$.
- $J=\det F$ is the volume ratio and $\theta=J-1$.
- $K$ and $G$ are the bulk and shear moduli at $P=0$, with $G=\mu$ and $K=\lambda+2\mu/3$. $K'$ and $G'$ are their pressure derivatives at $P=0$.
- At pressure $P$, the bulk modulus is $K(P)=-J\,dP/dJ$. The shear modulus $G(P)$ is defined by $\sigma_{12}=G(P)\gamma$ for a small simple shear $\gamma$ added to the compressed state.

Simple shear of amount $g$ is $x_1=X_1+gX_2$, $x_2=X_2$, $x_3=X_3$, so

$$F=\begin{pmatrix}1&g&0\\0&1&0\\0&0&1\end{pmatrix},\qquad J=1 .$$

## 2. A relation that holds at any shear

In an isotropic elastic solid $\sigma$ is an isotropic function of $B=FF^T$, so the two matrices commute. Here

$$B=\begin{pmatrix}1+g^2&g&0\\g&1&0\\0&0&1\end{pmatrix}.$$

The 12 component of $\sigma B=B\sigma$ reads

$$g\,\sigma_{11}+\sigma_{12}=(1+g^2)\,\sigma_{12}+g\,\sigma_{22}.$$

Dividing by $g\neq0$ after cancelling $\sigma_{12}$ gives

$$\boxed{\sigma_{11}-\sigma_{22}=g\,\sigma_{12}}$$

No expansion in $g$ was made, and no elastic constant enters.

## 3. The separate normal stresses to order $g^2$

Let $E=(F^TF-1)/2$ be the Green strain, with invariants $I_1=\mathrm{tr}\,E$, $I_2=[(\mathrm{tr}\,E)^2-\mathrm{tr}\,E^2]/2$ and $I_3=\det E$. To third order in strain, an isotropic energy can be written with the Murnaghan constants $l,m,n$:

$$W=\frac{\lambda+2\mu}{2}I_1^2-2\mu I_2+\frac{l+2m}{3}I_1^3-2mI_1I_2+nI_3 .$$

The derivatives of the invariants with respect to $E$ are $1$, $I_1 1-E$ and $\mathrm{cof}\,E$. The second Piola–Kirchhoff stress $S=\partial W/\partial E$ is therefore

$$S=(\lambda I_1+lI_1^2-2mI_2)\,1+(2\mu+2mI_1)\,E+n\,\mathrm{cof}\,E .$$

For simple shear the non-zero strains are $E_{12}=E_{21}=g/2$ and $E_{22}=g^2/2$. Hence $I_1=g^2/2$, $I_2=-g^2/4$ and $I_3=0$. The one non-zero element of $\mathrm{cof}\,E$ is the 33 element, $-g^2/4$. Through order $g^2$,

$$S_{12}=\mu g,\qquad S_{11}=\frac{\lambda+m}{2}g^2,$$

$$S_{22}=\left(\frac{\lambda+m}{2}+\mu\right)g^2,\qquad S_{33}=\left(\frac{\lambda+m}{2}-\frac n4\right)g^2 .$$

The Cauchy stress is $\sigma=J^{-1}FSF^T$ with $J=1$. This leaves the 22 and 33 components unchanged and gives $\sigma_{11}=S_{11}+2gS_{12}+g^2S_{22}$. The last term is of order $g^4$, so

$$\sigma_{11}=\left(\frac\lambda2+2\mu+\frac m2\right)g^2,$$

$$\boxed{\sigma_{22}=\left(\frac\lambda2+\mu+\frac m2\right)g^2,\qquad \sigma_{33}=\frac12\left(\lambda+m-\frac n2\right)g^2}$$

The difference $\sigma_{11}-\sigma_{22}=\mu g^2$ agrees with Section 2. The constant $l$ drops out because it multiplies $I_1^2$, which is of order $g^4$. The average of the three stresses is

$$\sigma_m=\left(\frac\lambda2+\mu+\frac m2-\frac n{12}\right)g^2. \tag{A}$$

## 4. The mean stress in terms of $G'$

**Separating volume and shape.** Write $F=J^{1/3}\bar F$ with $\det\bar F=1$, and define the shape strain $h=\tfrac12\ln(\bar F^T\bar F)$, which has zero trace. An isotropic energy depends on $J$ and on the invariants of $h$. With no linear invariant available, the expansion in $h$ starts as

$$W=W_0(J)+\tilde G(J)\,h{:}h+O(|h|^3),\qquad h{:}h=h_{ij}h_{ij}.$$

**Mean stress.** Let the body expand uniformly at rate $\dot\epsilon$. Then $h$ stays fixed and $\dot J=3J\dot\epsilon$. The stress power per reference volume is $J\sigma_{ii}\dot\epsilon$, and it equals $\dot W=3J\dot\epsilon\,\partial W/\partial J$. Therefore

$$\sigma_m=\left.\frac{\partial W}{\partial J}\right|_h=W_0'(J)+\tilde G'(J)\,h{:}h+O(|h|^3). \tag{B}$$

**Meaning of $\tilde G$.** Superpose a simple shear $\gamma$ on a uniformly compressed state. The principal values of $h$ are $\pm\operatorname{arsinh}(\gamma/2)$ and $0$, so $h{:}h=\gamma^2/2+O(\gamma^4)$. At fixed $J$ the stress power is $J\sigma_{12}\dot\gamma$, hence $J\sigma_{12}=\tilde G\gamma$ to first order in $\gamma$. This means $\tilde G(J)=J\,G(P(J))$. Since $dP/dJ=-K$ at $J=1$,

$$\tilde G'(1)=G-KG'. \tag{C}$$

**Simple shear.** Here $J=1$, $W_0'(1)=0$ and $h{:}h=g^2/2$ to order $g^2$. Equations (B) and (C) give

$$\boxed{\sigma_m=-(KG'-G)\,\frac{g^2}{2}}$$

If $KG'>G$, shearing at constant volume puts the solid under pressure.

**Agreement with (A).** Apply the Murnaghan energy to $F=sF_g$, where $F_g$ is the simple shear and $J=s^3$. With $e=(s^2-1)/2$ and $E_g$ the strain of Section 3, the Green strain is $E=e\,1+s^2E_g$. Its invariants are

$$I_1=3e+\frac{s^2g^2}{2},\qquad I_2=3e^2+es^2g^2-\frac{s^4g^2}{4},\qquad I_3=e^3+\frac{e^2s^2g^2}{2}-\frac{es^4g^2}{4}.$$

The coefficient of $g^2/2$ in $W$ is $\tilde G$. To first order in $e$, using $s^2=1+2e$ and $s^4=1+4e+O(e^2)$, the four contributing terms are

- $3(\lambda+2\mu)e$ from $I_1^2$,
- $\mu(1+4e)-4\mu e=\mu$ from $I_2$,
- $3me$ from $I_1I_2$,
- $-ne/2$ from $I_3$.

Since $de/dJ=1/3$ at $J=1$,

$$G-KG'=\tilde G'(1)=\lambda+2\mu+m-\frac n6 .$$

Half of this is the coefficient in (A), so the two routes agree.

## 5. Releasing the mean stress

Now let a uniformly sheared body expand until $\sigma_m=0$. To leading order $W_0'(J)=K\theta$, and (B) gives $K\theta=(KG'-G)g^2/2$. With the shear energy density $w=Gg^2/2$,

$$\theta=\left(\frac{G'}{G}-\frac1K\right)w .$$

A self-stressed body is strained non-uniformly, and $\sigma_m$ need not vanish at each point. An integral condition takes its place.

**Integral condition.** In equilibrium without body forces, $\partial_j\sigma_{ij}=0$ in current coordinates. Hence

$$\int\sigma_{ii}\,dv=\int\partial_j(\sigma_{ij}x_i)\,dv=\oint t_ix_i\,da ,$$

where $t$ is the surface traction. A cut that has been displaced and welded contributes nothing, because its two faces occupy the same current positions and carry opposite tractions. If the outer surfaces are free, or if their tractions satisfy $\oint t\cdot x\,da=0$, then

$$\int\sigma_m\,J\,dV=0, \tag{D}$$

with $dV$ the element of stress-free reference volume.

**Second-order expansion.** Let $\theta$ and $h$ be at most first order in a small amplitude. Because $W_0'(J)=-P(J)$ and $dP/dJ=-K(P)/J$, the second derivative of $P$ at $J=1$ is $K(K'+1)$. Thus

$$W_0'(J)=K\theta-\tfrac12K(K'+1)\theta^2+O(\theta^3).$$

Insert this and (C) into (B), then multiply by $J=1+\theta$:

$$J\sigma_m=K\theta-\tfrac12K(K'-1)\theta^2-(KG'-G)\,h{:}h+\dots$$

The omitted terms are of third order. Define the two parts of the elastic energy,

$$W_{\rm dil}=\int\tfrac12K\theta^2\,dV,\qquad W_{\rm sh}=\int G\,h{:}h\,dV .$$

Condition (D) then yields the volume change $\Delta V=\int\theta\,dV$:

$$\boxed{\Delta V=\left(\frac{G'}{G}-\frac1K\right)W_{\rm sh}+\frac{K'-1}{K}\,W_{\rm dil}}$$

This is Zener's volume change, correct to second order in the strain amplitude. The energies on the right follow from linear elasticity, because second-order corrections to the strain change them at third order.

## 6. Screw dislocation

Take a long hollow cylinder with inner radius $r_0$ and outer radius $R$, both surfaces free. A straight screw dislocation with Burgers vector of length $b$ lies along its axis. The first-order displacement is $u_z=b\varphi/2\pi$, with $\varphi$ the polar angle, and

$$F=1+\frac{b}{2\pi r}\,e_z\otimes e_\varphi .$$

At each point this is a simple shear with $g=b/2\pi r$, where axes 1, 2, 3 are $z,\varphi,r$. The stress $\sigma_{\varphi z}=Gb/2\pi r$ does not depend on $\varphi$ or $z$, so it is in equilibrium, and it puts no traction on the cylindrical surfaces.

The end faces are held against twist by purely circumferential tractions. With the origin on the axis, $x=re_r+ze_z$ is perpendicular to such a traction. Hence $t\cdot x=0$ there, and (D) applies.

The shear stress comes with normal stresses of order $g^2$. By Section 3 these would include a radial traction on the free surfaces, proportional to $\lambda+m-n/2$. A second-order displacement restores equilibrium and clears this traction. The formula for $\Delta V$ already includes its effect, so it need not be found.

To first order $\theta=0$, so $W_{\rm dil}$ is of fourth order and drops out. The shear energy per unit length is

$$\frac{W_{\rm sh}}{L}=\int_{r_0}^{R}\frac G2\left(\frac b{2\pi r}\right)^2 2\pi r\,dr=\frac{Gb^2}{4\pi}\ln\frac R{r_0},$$

and therefore

$$\boxed{\frac{\Delta V}{L}=\left(G'-\frac GK\right)\frac{b^2}{4\pi}\ln\frac R{r_0}}$$

This is the change in the volume of the material itself; the volume of the hole is not counted.

## 7. Numerical illustration: a model of copper

The room-temperature constants of copper are $C_{11}=$ 168.3 GPa, $C_{12}=$ 121.2 GPa and $C_{44}=$ 75.7 GPa (compiled values listed by D. N. Blaschke). The derivation needs an isotropic solid. The model solid is given the same two linear invariants of the stiffness tensor as the cubic crystal (Voigt average):

$$9\lambda+6\mu=C_{iijj}=3C_{11}+6C_{12},\qquad 3\lambda+12\mu=C_{ijij}=3C_{11}+6C_{44}.$$

Solving for the moduli,

$$K=\frac{C_{11}+2C_{12}}3,\qquad G=\frac{C_{11}-C_{12}+3C_{44}}5 ,$$

which gives $K=$ 137 GPa and $G=$ 54.8 GPa.

Two further parameters are assumed: $G'=$ 1.2 and $b=$ 0.25 nm. The cylinder has $r_0=$ 1 nm and $R=$ 1000 nm. The largest shear, at the inner surface, is $b/2\pi r_0=$ 0.040.

| Quantity | Value |
|---|---|
| $\ln(R/r_0)$ | 6.91 |
| $W_{\rm sh}/L$ | 1.88 nJ/m |
| $G'/G-1/K$ | 0.0146 GPa⁻¹ |
| $\Delta V/L$ | 0.0275 nm² |
| $(\Delta V/L)/b^2$ | 0.439 |

The model has $G'>G/K$, so the dislocation expands the solid. Each nanometre of line adds 0.0275 nm³ of volume. This value belongs to the isotropic model with the assumed $G'$ and $b$.